# Step doubling with carried averages for the schematic mode-coupling equation: a numerical check

```python
"""Schematic mode-coupling equation solved with step doubling and decimation.

Result under test: for phi' + phi + int_0^t m(t-s) phi'(s) ds = 0, phi(0) = 1,
m = v1*phi + v2*phi^2 (time in units of tau0), a grid of fixed size whose step
is doubled repeatedly gives phi over many decades, converges with grid size,
and shows a plateau of height f_c when the couplings are (1-eps) times critical.
Symbols: lam = exponent parameter, f_c = 1-lam = critical plateau,
a, b = exponents of the approach to and departure from the plateau,
gamma = exponent of the final (alpha) relaxation time, n = grid intervals.
"""
import math
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import gamma as gamma_fn, i0e, i1e

T_START = 1e-4   # time up to which the short-time expansion is used
N_WORK = 512     # working grid size


def solve(v1, v2, n, t_end, floor=0.0, inertia=0.0, carry=True):
    """Return times and phi; inertia multiplies an added phi'' term.
    carry=False rebuilds bin averages from decimated points (a bad variant)."""
    half = n // 2
    h = T_START / half
    t = h * np.arange(half + 1)
    phi, mem, dphi, dmem, avp, avm = (np.zeros(n + 1) for _ in range(6))
    if inertia == 0.0:
        phi[:half + 1] = 1 - t + (1 + v1 + v2) * t**2 / 2
    else:
        phi[:half + 1] = 1 - t**2 / (2 * inertia) + t**3 / (6 * inertia**2)
    mem[:half + 1] = v1 * phi[:half + 1] + v2 * phi[:half + 1]**2

    def rebuild_differences():
        dphi[1:half + 1] = np.diff(phi[:half + 1])
        dmem[1:half + 1] = np.diff(mem[:half + 1])

    def rebuild_averages():
        avp[1:half + 1] = (phi[1:half + 1] + phi[:half]) / 2
        avm[1:half + 1] = (mem[1:half + 1] + mem[:half]) / 2

    rebuild_differences()
    rebuild_averages()
    times, values = [], []
    while True:
        p_first, m_first = float(avp[1]), float(avm[1])
        w = inertia / h**2
        lin = 1.5 / h + 2.25 * w + 1 + m_first - (1 - p_first) * v1
        quad = (1 - p_first) * v2
        for i in range(half + 1, n + 1):
            j = i // 2
            c = ((2 * phi[i-1] - 0.5 * phi[i-2]) / h
                 - mem[i-j] * phi[j] + mem[i-1] * p_first + phi[i-1] * m_first
                 - np.dot(dmem[i-j+1:i][::-1], avp[2:j+1])
                 - np.dot(dphi[j+1:i][::-1], avm[2:i-j+1]))
            if w:
                c += w * (6 * phi[i-1] - 5.5 * phi[i-2]
                          + 2 * phi[i-3] - 0.25 * phi[i-4])
            disc = lin * lin - 4 * quad * c
            assert disc > 0, "no real continuation of phi"
            new = 2 * c / (lin + math.sqrt(disc))
            phi[i] = new
            mem[i] = v1 * new + v2 * new * new
            dphi[i] = new - phi[i-1]
            dmem[i] = mem[i] - mem[i-1]
            avp[i] = (new + phi[i-1]) / 2
            avm[i] = (mem[i] + mem[i-1]) / 2
        times.append(h * np.arange(half + 1, n + 1))
        values.append(phi[half + 1:].copy())
        if n * h >= t_end or phi[n] < floor:
            return np.concatenate(times), np.concatenate(values)
        phi[:half + 1] = phi[::2].copy()
        mem[:half + 1] = mem[::2].copy()
        if carry:
            avp[1:half + 1] = (avp[1:n:2] + avp[2:n + 1:2]) / 2
            avm[1:half + 1] = (avm[1:n:2] + avm[2:n + 1:2]) / 2
        else:
            rebuild_averages()
        rebuild_differences()
        h *= 2


def last_crossing(t, phi, level):
    k = np.nonzero(phi > level)[0][-1]
    x = (phi[k] - level) / (phi[k] - phi[k + 1])
    return math.exp(math.log(t[k]) + x * math.log(t[k + 1] / t[k]))


def flattest_point(t, phi, n, f_c):
    """Time and height where phi changes least with ln t, near the plateau."""
    k = n // 8
    spline = CubicSpline(np.log(t[k-1::k]), phi[k-1::k])
    x = np.linspace(math.log(t[k-1]), math.log(t[-1]), 40001)
    y = spline(x)
    keep = (y > 0.5 * f_c) & (y < f_c + 0.5 * (1 - f_c))
    x, y = x[keep], y[keep]
    best = np.argmin(-spline(x, 1))
    assert 0 < best < len(x) - 1
    return math.exp(x[best]), float(y[best])


# ---- critical point and exponents ----
lam = 0.75
f_c = 1 - lam
v1c, v2c = (2 * lam - 1) / lam**2, 1 / lam**2
a = brentq(lambda x: gamma_fn(1-x)**2 / gamma_fn(1-2*x) - lam, 1e-6, 0.499)
b = brentq(lambda x: gamma_fn(1+x)**2 / gamma_fn(1+2*x) - lam, 1e-6, 1.0)
gam = 1 / (2 * a) + 1 / (2 * b)


def static_roots(scale):
    p, q = scale * v1c, scale * v2c
    return np.roots([-q, q - p, p - 1])


assert np.all(np.abs(static_roots(1 - 1e-4).imag) > 1e-4)
assert np.all(np.abs(static_roots(1 + 1e-4).imag) < 1e-12)
rise = max(static_roots(1 + 1e-6).real) - f_c
rise_formula = (1 - f_c) * math.sqrt(1e-6 * f_c / (1 - lam))
assert abs(rise / rise_formula - 1) < 0.01
print(f"exponent parameter lambda = {lam:.2f}, plateau f_c = {f_c:.4f}")
print(f"critical couplings v1 = {v1c:.6f}, v2 = {v2c:.6f}")
print(f"exponents a = {a:.4f}, b = {b:.4f}, gamma = {gam:.4f}")

# ---- exact solution of the linear kernel at its critical point ----
def linear_kernel_error(n, carry=True):
    t, phi = solve(1.0, 0.0, n, 1e10, floor=-1e9, carry=carry)
    return float(np.max(np.abs(phi / (i0e(2 * t) + i1e(2 * t)) - 1)))


err_half, err_full = linear_kernel_error(N_WORK // 2), linear_kernel_error(N_WORK)
err_bad = linear_kernel_error(N_WORK, carry=False)
assert err_full < 2e-2 and err_full < err_half / 2
assert err_bad > 5 * err_full
print("linear kernel, largest relative error up to t = 1e10 tau0:")
print(f"  N = {N_WORK//2}: {err_half:.2e}; N = {N_WORK}: {err_full:.2e}")
print(f"  N = {N_WORK}, averages not carried: {err_bad:.2e}")

# ---- step-size convergence just below the transition ----
eps_conv = 1e-4
u1, u2 = (1 - eps_conv) * v1c, (1 - eps_conv) * v2c
sizes = [128, 256, 512, 1024]
runs = {n: solve(u1, u2, n, 1e20, floor=1e-3) for n in sizes}
print(f"convergence at eps = {eps_conv:.0e}:")
for n in sizes:
    t, phi = runs[n]
    print(f"  N = {n}: plateau {flattest_point(t, phi, n, f_c)[1]:.6f}, "
          f"alpha time {last_crossing(t, phi, f_c/math.e):.5e} tau0")
gaps = []
for n in sizes[:-1]:
    coarse, fine = runs[n][1], runs[2 * n][1][1::2]
    m = min(len(coarse), len(fine))
    assert np.allclose(runs[n][0][:m], runs[2 * n][0][1::2][:m], rtol=1e-12)
    gaps.append(float(np.max(np.abs(coarse[:m] - fine[:m]))))
    print(f"  largest |phi(N={n}) - phi(N={2*n})| = {gaps[-1]:.2e}")
order = math.log2(gaps[-2] / gaps[-1])
assert gaps[0] > gaps[1] > gaps[2] and 1.3 < order < 2.6
print(f"  observed order = {order:.2f}")
t, phi = runs[N_WORK]
first_step = T_START / (N_WORK // 2)
print(f"  N = {N_WORK}: {len(t)} steps, last time {t[-1]:.2e} tau0, "
      f"{math.log10(t[-1]/first_step):.1f} decades")
print(f"  uniform steps of the first size needed: {t[-1]/first_step:.1e}")

# ---- Taylor series at short time ----
deriv = [1.0]
mder = []
for k in range(45):
    mder.append(u1 * deriv[k] + u2 * sum(math.comb(k, i) * deriv[i] * deriv[k-i]
                                        for i in range(k + 1)))
    deriv.append(-deriv[k] - sum(mder[k-j] * deriv[j] for j in range(1, k + 1)))
k = int(np.argmin(np.abs(t - 0.3)))
terms = [d * t[k]**i / math.factorial(i) for i, d in enumerate(deriv)]
assert abs(terms[-1]) < 1e-9
err_series = abs(sum(terms) - phi[k])
assert err_series < 5e-5
print(f"difference from Taylor series at t = {t[k]:.3f} tau0: {err_series:.1e}")

# ---- uniform grid, integrated equation, full history ----
step, count = 0.01, 20000
loss, kern = np.zeros(count + 1), np.zeros(count + 1)
kern[0] = u1 + u2
running = 0.0
for i in range(1, count + 1):
    s = np.dot(kern[1:i][::-1], loss[1:i])
    loss[i] = step * (i - running - s) / (1 + step / 2 + step * kern[0] / 2)
    running += loss[i]
    kern[i] = u1 * (1 - loss[i]) + u2 * (1 - loss[i])**2
probe = np.arange(100, count + 1, 100)
dense = CubicSpline(np.log(t), phi)(np.log(step * probe))
err_direct = float(np.max(np.abs(dense - (1 - loss[probe]))))
assert err_direct < 5e-4
print(f"difference from undecimated solution, t = 1 to 200 tau0: {err_direct:.1e}")

# ---- glass side and critical decay ----
_, glass = solve(1.01 * v1c, 1.01 * v2c, N_WORK, 1e10)
f_glass = max(static_roots(1.01).real)
assert abs(glass[-1] - f_glass) < 1e-6
print(f"couplings 1% above critical: phi(end) = {glass[-1]:.7f}, root = {f_glass:.7f}")
tc, pc = solve(v1c, v2c, N_WORK, 1e12)
k1, k2 = np.searchsorted(tc, 1e10), len(tc) - 1
a_run = -math.log((pc[k2]-f_c) / (pc[k1]-f_c)) / math.log(tc[k2] / tc[k1])
assert abs(a_run - a) < 3e-3
print(f"critical decay exponent from the run = {a_run:.4f}")

# ---- approach to the transition ----
def run_at(eps, inertia=0.0):
    return solve((1-eps)*v1c, (1-eps)*v2c, N_WORK, 1e20, 1e-3, inertia)


eps_list = [1e-1, 1e-2, 1e-3, 1e-4, 1e-5, 1e-6]
tau, height, curves = {}, {}, {}
print("sweep: eps, plateau height, (height-f_c)/sqrt(eps), alpha time / tau0")
for eps in eps_list:
    curves[eps] = run_at(eps)
    tau[eps] = last_crossing(*curves[eps], f_c / math.e)
    if eps < 0.05:
        t_flat, height[eps] = flattest_point(*curves[eps], N_WORK, f_c)
        print(f"  {eps:.0e}  {height[eps]:.6f}  "
              f"{(height[eps]-f_c)/math.sqrt(eps):+.4f}  {tau[eps]:.4e}")
scaled = [(height[e] - f_c) / math.sqrt(e) for e in (1e-5, 1e-6)]
assert abs(scaled[0] - scaled[1]) < 0.03
r = math.sqrt(10)
f_extrap = (r * height[1e-6] - height[1e-5]) / (r - 1)
assert abs(height[1e-6] - f_c) < 1e-3 and abs(f_extrap - f_c) < 1e-4
gam_run = math.log10(tau[1e-6] / tau[1e-5])
assert abs(gam_run - gam) < 0.02
print(f"plateau extrapolated to eps = 0: {f_extrap:.6f}")
print(f"gamma from the last two alpha times = {gam_run:.4f}")

# ---- example in laboratory units and neglected effects ----
T_c, T, tau0_ps, barrier = 190.0, 191.9, 0.1, 0.25
eps_ex = (T - T_c) / T_c
t_ex, p_ex = run_at(eps_ex)
tau_ex = last_crossing(t_ex, p_ex, f_c / math.e)
t_flat, h_flat = flattest_point(t_ex, p_ex, N_WORK, f_c)
to_ns = tau0_ps * 1e-3
print(f"example: T_c = {T_c:.1f} K, T = {T:.1f} K, tau0 = {tau0_ps:.1f} ps, "
      f"eps = {eps_ex:.4f}")
print(f"  flattest point: height {h_flat:.4f} at {t_flat*tau0_ps:.1f} ps")
print(f"  alpha time = {tau_ex:.4e} tau0 = {tau_ex*to_ns:.2f} ns")
kT = constants.k * T / constants.e
tau_hop = math.exp(barrier / kT)
tau_both = last_crossing(t_ex, p_ex * np.exp(-t_ex / tau_hop), f_c / math.e)
logs = [math.log(tau[e]) for e in eps_list]
assert logs[0] < math.log(tau_hop) < logs[-1]
eps_hop = math.exp(np.interp(math.log(tau_hop), logs, np.log(eps_list)))
print(f"  kT = {kT:.5f} eV, hopping barrier = {barrier:.2f} eV, "
      f"hopping time = {tau_hop*to_ns:.1f} ns")
print(f"  alpha time with hopping factor = {tau_both*to_ns:.2f} ns")
print(f"  hopping time equals alpha time at eps = {eps_hop:.2e}, "
      f"T - T_c = {eps_hop*T_c:.2f} K")
ratio = {e: last_crossing(*run_at(e, 1.0), f_c / math.e) / tau[e]
         for e in (1e-2, 1e-4)}
assert abs(ratio[1e-2] / ratio[1e-4] - 1) < 0.03
print(f"  alpha time with inertia / without: {ratio[1e-2]:.4f} (eps 1e-2), "
      f"{ratio[1e-4]:.4f} (eps 1e-4)")
tau_warm = last_crossing(*run_at((T + 0.1 - T_c) / T_c), f_c / math.e)
print(f"  alpha time change for +0.1 K: {100*(tau_warm/tau_ex-1):.1f} %")
print("checks complete")
```

Output:

```
exponent parameter lambda = 0.75, plateau f_c = 0.2500
critical couplings v1 = 0.888889, v2 = 1.777778
exponents a = 0.3047, b = 0.5582, gamma = 2.5370
linear kernel, largest relative error up to t = 1e10 tau0:
  N = 256: 7.98e-04; N = 512: 2.70e-04
  N = 512, averages not carried: 4.90e+01
convergence at eps = 1e-04:
  N = 128: plateau 0.251789, alpha time 1.07559e+10 tau0
  N = 256: plateau 0.251778, alpha time 1.07418e+10 tau0
  N = 512: plateau 0.251775, alpha time 1.07377e+10 tau0
  N = 1024: plateau 0.251775, alpha time 1.07364e+10 tau0
  largest |phi(N=128) - phi(N=256)| = 6.18e-05
  largest |phi(N=256) - phi(N=512)| = 1.84e-05
  largest |phi(N=512) - phi(N=1024)| = 5.46e-06
  observed order = 1.75
  N = 512: 13312 steps, last time 4.50e+11 tau0, 18.1 decades
  uniform steps of the first size needed: 1.2e+18
difference from Taylor series at t = 0.300 tau0: 1.1e-07
difference from undecimated solution, t = 1 to 200 tau0: 7.2e-07
couplings 1% above critical: phi(end) = 0.3246278, root = 0.3246278
critical decay exponent from the run = 0.3047
sweep: eps, plateau height, (height-f_c)/sqrt(eps), alpha time / tau0
  1e-02  0.263626  +0.1363  8.8012e+04
  1e-03  0.255330  +0.1686  3.0788e+07
  1e-04  0.251775  +0.1775  1.0738e+10
  1e-05  0.250571  +0.1807  3.7114e+12
  1e-06  0.250181  +0.1812  1.2793e+15
plateau extrapolated to eps = 0: 0.250001
gamma from the last two alpha times = 2.5374
example: T_c = 190.0 K, T = 191.9 K, tau0 = 0.1 ps, eps = 0.0100
  flattest point: height 0.2636 at 98.5 ps
  alpha time = 8.8012e+04 tau0 = 8.80 ns
  kT = 0.01654 eV, hopping barrier = 0.25 eV, hopping time = 367.8 ns
  alpha time with hopping factor = 8.44 ns
  hopping time equals alpha time at eps = 2.31e-03, T - T_c = 0.44 K
  alpha time with inertia / without: 1.1336 (eps 1e-2), 1.1310 (eps 1e-4)
  alpha time change for +0.1 K: -12.2 %
checks complete
```
